# Stable transmission through an evanescent dielectric stack from bounded scattering amplitudes: a program that tests the result

```python
"""Result under test: transmission T of an electron through a layered stack,
from a recursion on scattering amplitudes, stays accurate for thick layers
if E lies well below V in every inner layer, where the amplitudes are bounded.
At the resonance of a well between barriers they grow with barrier thickness,
and so does the rounding error.
Forward transfer matrices M lose T in the subtraction
t = M11 - M12*M21/M22, with relative error growing as eps*exp(2K).
Rydberg units: -(psi'/m)' + V psi = E psi; k = sqrt(m(E-V)); v = k/m.
A stack is a list of (V in Ry, m in electron masses, thickness in bohr);
its first and last entries are the leads, with thickness 0.
K = sum of kappa*d over evanescent layers, kappa = Im k; eps = machine epsilon.
rho, tau: reflection and transmission amplitudes of a single interface.
back: reflection amplitude of the part already built, seen from its right.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants

mp.mp.dps = 60
EPS = np.finfo(float).eps


def waves(stack, energy, number=np.complex128, root=np.sqrt):
    k = [root(number(m * (energy - V))) for V, m, d in stack]
    return k, [kj / layer[1] for kj, layer in zip(k, stack)]


def scattering(stack, energy):
    """Return ln T, reflection amplitude r, and a record of each interface."""
    k, v = waves(stack, energy)
    back, r, log_t = 0j, 0j, 0j
    t_right, t_left = 1 + 0j, 1 + 0j
    record = []
    for j in range(len(stack) - 1):
        d = stack[j][2]
        phase = np.exp(1j * k[j] * d)
        total = v[j] + v[j + 1]
        rho, tau = (v[j] - v[j + 1]) / total, 2 * v[j] / total
        g = back * phase**2
        D = 1 - g * rho
        t_right, t_left = t_right * phase, t_left * phase
        r += t_left * rho * t_right / D
        t_right *= tau / D
        t_left *= 2 * v[j + 1] / total / D
        log_t += 1j * k[j] * d + np.log(tau / D)
        record.append(dict(rho=rho, tau=tau, back=back, g=g, D=D,
                           log_t2=2 * log_t.real))
        back = (g - rho) / D
    return 2 * log_t.real + np.log(v[-1].real / v[0].real), r, record


def transfer(stack, energy, number=np.complex128, root=np.sqrt, exp=np.exp):
    """Forward matrix M: right-lead amplitudes = M * left-lead amplitudes."""
    k, v = waves(stack, energy, number, root)
    a, b, c, e = number(1), number(0), number(0), number(1)
    for j in range(len(stack) - 1):
        grow, decay = exp(-1j * k[j] * stack[j][2]), exp(1j * k[j] * stack[j][2])
        a, b, c, e = a * decay, b * decay, c * grow, e * grow
        q = v[j] / v[j + 1]
        p, s = (1 + q) / 2, (1 - q) / 2
        a, b, c, e = p * a + s * c, p * b + s * e, s * a + p * c, s * b + p * e
    return a, b, c, e, v[0] / v[-1]


def reference(stack, energy):
    """60-digit marching of psi and psi'/m from right to left: ln T, r, t."""
    k, v = waves(stack, energy, mp.mpc, mp.sqrt)
    psi, flux = mp.mpc(1), 1j * v[-1]
    for j in range(len(stack) - 2, 0, -1):
        cosine, sine = mp.cos(k[j] * stack[j][2]), mp.sin(k[j] * stack[j][2])
        psi, flux = psi * cosine - flux * sine / v[j], flux * cosine + v[j] * psi * sine
    incoming = (psi + flux / (1j * v[0])) / 2
    reflected = (psi - flux / (1j * v[0])) / 2
    log_T = mp.log(v[-1].real / v[0].real) - 2 * mp.log(abs(incoming))
    return float(log_T), complex(reflected / incoming), 1 / incoming


def integrated_T(stack, energy):
    """T from numerical integration of the wave equation."""
    vL = np.sqrt((energy - stack[0][0]) / stack[0][1])
    vR = np.sqrt((energy - stack[-1][0]) / stack[-1][1])
    y = np.array([1, 1j * vR], complex)
    for V, m, d in stack[-2:0:-1]:
        def slope(x, y, V=V, m=m):
            return np.array([m * y[1], (V - energy) * y[0]])
        y = solve_ivp(slope, (d, 0), y, method="DOP853",
                      rtol=1e-11, atol=1e-13).y[:, -1]
    incoming = (y[0] + y[1] / (1j * vL)) / 2
    return vR / vL / abs(incoming)**2


def example(d_main):
    return [(-0.5, 1.0, 0.0), (0.18, 0.5, 10.0), (0.16, 0.25, d_main),
            (0.125, 0.5, 8.0), (-0.4, 1.0, 0.0)]


def exponent(stack, energy):
    k, _ = waves(stack, energy)
    return sum(kj.imag * layer[2] for kj, layer in zip(k, stack))


# Definition of T, flux balance, and left-right symmetry.
T25 = np.exp(scattering(example(25.0), 0.0)[0])
T25_integrated = integrated_T(example(25.0), 0.0)
assert abs(T25 / T25_integrated - 1) < 1e-7
thin = [(-0.5, 1.0, 0.0), (0.18, 0.5, 2.0), (0.16, 0.25, 3.0),
        (0.125, 0.5, 2.0), (-0.4, 1.0, 0.0)]
log_thin, r_thin, _ = scattering(thin, 0.0)
assert abs(np.exp(log_thin) / integrated_T(thin, 0.0) - 1) < 1e-7
assert abs(np.exp(log_thin) + abs(r_thin)**2 - 1) < 1e-12
assert abs(scattering(thin[::-1], 0.0)[0] - log_thin) < 1e-12
a, b, c, e, ratio = transfer(thin, 0.0)
assert abs(a * e - b * c - ratio) < 1e-12

# Bounds on amplitudes and denominators in random evanescent stacks.
rng = np.random.default_rng(7)
largest_back, worst_log_error = 0.0, 0.0
for trial in range(300):
    n = rng.integers(1, 7)
    inner = [(rng.uniform(0.05, 0.3), rng.uniform(0.2, 1.0),
              rng.uniform(0.5, 60.0)) for _ in range(n)]
    stack = [(-0.5, 1.0, 0.0)] + inner + [(-0.3, 1.0, 0.0)]
    log_T, r, record = scattering(stack, 0.0)
    k, _ = waves(stack, 0.0)
    for j in range(1, n + 1):
        largest_back = max(largest_back, abs(record[j]["back"]))
        bound = 1 - np.exp(-2 * k[j].imag * stack[j][2])
        assert abs(record[j]["D"]) >= bound - 1e-12
    if trial < 60:
        log_ref, r_ref, _ = reference(stack, 0.0)
        worst_log_error = max(worst_log_error, abs(log_T - log_ref))
        assert abs(r - r_ref) < 1e-11
assert largest_back <= 1 + 1e-12
assert worst_log_error < 1e-11

# Growth rate of the subtraction error with K.
exponents, errors = [], []
for d in np.linspace(15, 55, 120):
    stack = example(float(d))
    a, b, c, e, ratio = transfer(stack, 0.0)
    t_ref = reference(stack, 0.0)[2]
    exponents.append(exponent(stack, 0.0))
    errors.append(float(abs(mp.mpc(complex(a - b * c / e)) / t_ref - 1)))
exponents, errors = np.array(exponents), np.array(errors)
growth = np.polyfit(exponents, np.log(errors), 1)[0]
prefactor = np.median(errors / (EPS * np.exp(2 * exponents)))
assert abs(growth - 2) < 0.3
assert 0.01 < prefactor < 100

# Three evaluations of T for increasing thickness.
rows = []
for d in (25.0, 50.0, 75.0, 150.0, 4000.0):
    stack = example(d)
    log_T = scattering(stack, 0.0)[0]
    log_ref = reference(stack, 0.0)[0]
    assert abs(log_T - log_ref) < 1e-10
    with np.errstate(all="ignore"):
        a, b, c, e, ratio = transfer(stack, 0.0)
        log_flux = -np.log(ratio.real)
        log_sub = 2 * np.log(abs(a - b * c / e)) + log_flux
        log_dom = 2 * np.log(abs(ratio / e)) + log_flux
    if d == 25.0:
        assert abs(log_sub - log_ref) < 1e-5
    if d == 150.0:
        assert abs(log_sub - log_ref) > 10
        det_double, det_exact = a * e - b * c, ratio
        assert abs(det_double / det_exact - 1) > 0.5
    if d < 1000:
        assert abs(log_dom - log_ref) < 1e-11
    else:
        assert not np.isfinite(e)
    rows.append((d, exponent(stack, 0.0), log_T, log_sub, log_dom))

# The same subtraction is right when enough digits are carried.
main = example(150.0)
a, b, c, e, ratio = transfer(main, 0.0, mp.mpc, mp.sqrt, mp.exp)
t_ref = reference(main, 0.0)[2]
error_60 = float(abs((a - b * c / e) / t_ref - 1))
assert error_60 < 1e-20

# Thick-layer estimate and its error bound.
log_main, r_main, record_main = scattering(main, 0.0)
k, v = waves(main, 0.0)
log_thick = (np.log(v[-1].real / v[0].real) - 2 * exponent(main, 0.0)
             + sum(2 * np.log(abs(s["tau"])) for s in record_main))
log_bound = -2 * sum(np.log(1 - np.exp(-2 * k[j].imag * main[j][2]))
                     for j in (1, 2, 3))
log_gap = reference(main, 0.0)[0] - log_thick
assert abs(log_gap) <= log_bound

# Resonance of a well between two equal barriers.
double = [(-0.5, 1.0, 0.0), (0.18, 0.5, 10.0), (0.0, 0.5, 20.0),
          (0.18, 0.5, 10.0), (-0.5, 1.0, 0.0)]
grid = np.linspace(0.02, 0.035, 3001)
near = grid[np.argmax([scattering(double, E)[0] for E in grid])]
step = grid[1] - grid[0]
peak = minimize_scalar(lambda E: -scattering(double, E)[0], method="bounded",
                       bounds=(near - step, near + step),
                       options={"xatol": 1e-13}).x
log_peak, _, record_peak = scattering(double, peak)
assert abs(log_peak) < 1e-6
assert abs(log_peak - reference(double, peak)[0]) < 1e-8
back_peak = abs(record_peak[3]["back"])
D_peak = min(abs(s["D"]) for s in record_peak)
assert back_peak > 1 and D_peak < 0.1
log_off = scattering(double, peak + 0.002)[0]
assert abs(log_off - reference(double, peak + 0.002)[0]) < 1e-10

LN10 = np.log(10)
print("Example stack at E = 0 Ry (main thickness 150 bohr):")
for j, (V, m, d) in enumerate(main):
    print(f" region {j}: V={V:.3f} Ry, m={m:.2f} m_e, d={d:.0f} bohr, "
          f"k={k[j]:.4f} 1/bohr, v={v[j]:.4f} Ry bohr")
bohr_nm = physical_constants["Bohr radius"][0] * 1e9
print(f"main thickness 150 bohr = {150 * bohr_nm:.3f} nm")
print("Interface steps (log10|t|^2 is cumulative, all dimensionless):")
for j, s in enumerate(record_main):
    print(f" {j}|{j+1}: rho={s['rho']:.5f}, tau={s['tau']:.5f}, "
          f"back={s['back']:.5f}")
    print(f"      g={s['g']:.3e}, D={s['D']:.6f}, "
          f"log10|t|^2={s['log_t2'] / LN10:.5f}")
print(f"T at 150 bohr = {np.exp(log_main):.5e}")
print(f"|r|^2 at 150 bohr = {abs(r_main)**2:.12f}")
print(f"thick-layer estimate of T = {np.exp(log_thick):.5e}")
print(f"T / estimate = {np.exp(log_gap):.6f}; "
      f"bound on |ln ratio| = {log_bound:.6f}")
print("log10 T: scattering, subtraction, (exact det M)/M22:")
for d, K, x, y, z in rows:
    print(f" d={d:.0f} bohr, K={K:.1f}: {x / LN10:.6f}, "
          f"{y / LN10:.6f}, {z / LN10:.6f}")
critical = 0.5 * np.log(1 / EPS)
outer = exponent(example(0.0), 0.0)
print(f"machine epsilon eps = {EPS:.3e}")
print(f"K where eps*exp(2K)=1: {critical:.3f}")
print(f"main thickness there = {(critical - outer) / k[2].imag:.2f} bohr")
print(f"fitted growth rate of ln(error) with K = {growth:.3f}")
print(f"median error/(eps*exp(2K)) = {prefactor:.3f}")
print(f"det M at 150 bohr: double = {det_double:.3e}, "
      f"exact = {det_exact.real:.6f}")
print(f"subtraction error with 60 digits, 150 bohr = {error_60:.1e}")
print(f"T at 25 bohr: scattering {T25:.8e}, integrated {T25_integrated:.8e}")
print(f"thin stack (2, 3, 2 bohr): T = {np.exp(log_thin):.6f}, "
      f"|r|^2 = {abs(r_thin)**2:.6f}")
print(f"random stacks: largest |back| = {largest_back:.6f}, "
      f"worst error of ln T = {worst_log_error:.1e}")
print("Double barrier: V=0.18 Ry, d=10 bohr; well V=0 Ry, d=20 bohr;")
print(" m=0.5 m_e in all three layers; leads V=-0.5 Ry, m=1 m_e")
print(f" peak E = {peak:.7f} Ry, T = {np.exp(log_peak):.7f}")
print(f" |back| in second barrier = {back_peak:.3f}, least |D| = {D_peak:.5f}")
print(f" T at 0.002 Ry above peak = {np.exp(log_off):.5e}")
print("PASS")
```

Printed output:

```
Example stack at E = 0 Ry (main thickness 150 bohr):
 region 0: V=-0.500 Ry, m=1.00 m_e, d=0 bohr, k=0.7071+0.0000j 1/bohr, v=0.7071+0.0000j Ry bohr
 region 1: V=0.180 Ry, m=0.50 m_e, d=10 bohr, k=0.0000+0.3000j 1/bohr, v=0.0000+0.6000j Ry bohr
 region 2: V=0.160 Ry, m=0.25 m_e, d=150 bohr, k=0.0000+0.2000j 1/bohr, v=0.0000+0.8000j Ry bohr
 region 3: V=0.125 Ry, m=0.50 m_e, d=8 bohr, k=0.0000+0.2500j 1/bohr, v=0.0000+0.5000j Ry bohr
 region 4: V=-0.400 Ry, m=1.00 m_e, d=0 bohr, k=0.6325+0.0000j 1/bohr, v=0.6325+0.0000j Ry bohr
main thickness 150 bohr = 7.938 nm
Interface steps (log10|t|^2 is cumulative, all dimensionless):
 0|1: rho=0.16279-0.98666j, tau=1.16279-0.98666j, back=0.00000+0.00000j
      g=0.000e+00+0.000e+00j, D=1.000000+0.000000j, log10|t|^2=0.36653
 1|2: rho=-0.14286-0.00000j, tau=0.85714+0.00000j, back=-0.16279+0.98666j
      g=-4.035e-04+2.446e-03j, D=0.999942+0.000349j, log10|t|^2=-2.37308
 2|3: rho=0.23077+0.00000j, tau=1.23077+0.00000j, back=0.14246+0.00240j
      g=1.247e-27+2.098e-29j, D=1.000000-0.000000j, log10|t|^2=-28.25039
 3|4: rho=-0.23077+0.97301j, tau=0.76923+0.97301j, back=-0.23077+0.00000j
      g=-4.227e-03+3.638e-31j, D=0.999025+0.004113j, log10|t|^2=-29.79965
T at 150 bohr = 1.41873e-30
|r|^2 at 150 bohr = 1.000000000000
thick-layer estimate of T = 1.41582e-30
T / estimate = 1.002052; bound on |ln ratio| = 0.041935
log10 T: scattering, subtraction, (exact det M)/M22:
 d=25 bohr, K=10.0: -8.133375, -8.133375, -8.133375
 d=50 bohr, K=15.0: -12.476321, -12.475408, -12.476321
 d=75 bohr, K=20.0: -16.819266, -14.471566, -16.819266
 d=150 bohr, K=35.0: -29.848101, -1.828306, -29.848101
 d=4000 bohr, K=805.0: -698.661603, nan, nan
machine epsilon eps = 2.220e-16
K where eps*exp(2K)=1: 18.022
main thickness there = 65.11 bohr
fitted growth rate of ln(error) with K = 2.015
median error/(eps*exp(2K)) = 0.193
det M at 150 bohr: double = 1.407e+14+0.000e+00j, exact = 1.118034
subtraction error with 60 digits, 150 bohr = 4.1e-32
T at 25 bohr: scattering 7.35571310e-09, integrated 7.35571310e-09
thin stack (2, 3, 2 bohr): T = 0.118147, |r|^2 = 0.881853
random stacks: largest |back| = 1.000000, worst error of ln T = 2.8e-14
Double barrier: V=0.18 Ry, d=10 bohr; well V=0 Ry, d=20 bohr;
 m=0.5 m_e in all three layers; leads V=-0.5 Ry, m=1 m_e
 peak E = 0.0274102 Ry, T = 1.0000000
 |back| in second barrier = 250.712, least |D| = 0.00571
 T at 0.002 Ry above peak = 2.64673e-03
PASS
```
